# Chemical diffusion of protons among saturable traps in an oxide: verification in Python

```python
"""Chemical diffusion of protons exchanging rapidly with saturable traps.

Result under test, without electric field:
    D_chem = D_f / (1 + N K / (1 + K c_f)^2)
    D_chem / (f D_f) = 1 / (1 - theta (1 - f)) > 1
c_f: free protons, c: all protons, N: traps (each per formula unit, f.u.),
K: trapping constant, theta = K c_f/(1 + K c_f): trap occupancy,
f = c_f/c: free fraction, D_f: diffusivity of free protons.
The example is a hole-rich barium ferrate with a little yttrium;
its parameters are round, assumed values, the binding energy included.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln, logsumexp

k_eV = const.k / const.e              # eV/K
temperature = 573.0                   # K
trap_content = 0.03                   # per f.u.
proton_content = 0.03                 # per f.u.
binding = 0.25                        # eV
D_free = 1.0e-7                       # cm2/s
cell_edge = 0.40e-7                   # cm
hole_content = 0.30                   # per f.u.
hole_conductivity = 1.0               # S/cm
layer = 100e-4                        # cm
ordinary_sites = 3 - 6 * trap_content  # oxygen sites not next to a dopant; vacancies ignored


def trapping_constant(energy, T):
    return 6 / ordinary_sites * np.exp(energy / (k_eV * T))


def free_content(total, traps):
    """Solve the proton balance; traps is a list of (content, constant)."""
    def balance(x):
        return x + sum(n * K * x / (1 + K * x) for n, K in traps) - total
    return brentq(balance, 0.0, total, xtol=1e-18, rtol=1e-14)


def numerical_slope(total, traps):
    """d c_f / d c by central difference of the solved balance."""
    h = 1e-4 * total
    return (free_content(total + h, traps)
            - free_content(total - h, traps)) / (2 * h)


def numerical_ratio(total, traps):
    """D_chem / (f D_f) from the numerical slope."""
    return (numerical_slope(total, traps) * total
            / free_content(total, traps))


def slope_formula(c_f, n, K):
    return 1 / (1 + n * K / (1 + K * c_f) ** 2)


def ratio_formula(c_f, n, K):
    theta = K * c_f / (1 + K * c_f)
    f = c_f / (c_f + n * theta)
    return 1 / (1 - theta * (1 - f))


K = trapping_constant(binding, temperature)
traps = [(trap_content, K)]
c_f = free_content(proton_content, traps)
c_t = proton_content - c_f
theta = c_t / trap_content
f = c_f / proton_content
slope = slope_formula(c_f, trap_content, K)
ratio = ratio_formula(c_f, trap_content, K)
D_chem = D_free * slope
D_fraction = D_free * f

# Test: inequality and closed forms against the solved proton balance.
rng = np.random.default_rng(4)
smallest_ratio = np.inf
for _ in range(200):
    u = 10 ** rng.uniform(-1.5, 1.5)
    A = 10 ** rng.uniform(-1, 2)
    total = u + A * u / (1 + u)
    measured_slope = numerical_slope(total, [(A, 1.0)])
    measured_ratio = numerical_ratio(total, [(A, 1.0)])
    assert abs(measured_slope / slope_formula(u, A, 1.0) - 1) < 1e-5
    assert abs(measured_ratio / ratio_formula(u, A, 1.0) - 1) < 1e-5
    assert measured_ratio > 1
    smallest_ratio = min(smallest_ratio, measured_ratio)

# Test: two kinds of saturable trap also give a ratio above one.
for total in (0.005, 0.02, 0.05, 0.2):
    assert numerical_ratio(total, [(0.02, 100.0), (0.01, 2000.0)]) > 1

# Test: position and height of the largest enhancement.
search = minimize_scalar(lambda c: -numerical_ratio(c, traps),
                         bounds=(0.003, 0.3), method="bounded",
                         options={"xatol": 1e-7})
best_content = trap_content + 1 / K
best_ratio = (1 + np.sqrt(1 + trap_content * K)) / 2
assert abs(search.x / best_content - 1) < 5e-3
assert abs(-search.fun / best_ratio - 1) < 1e-5

# Test: count the states of a finite crystal with a fixed proton number.
cells = 200000
n_traps = round(trap_content * cells)
n_ordinary = round(ordinary_sites * cells)


def log_choose(n, k):
    return gammaln(n + 1) - gammaln(k + 1) - gammaln(n - k + 1)


def count_states(protons):
    """Return log partition function and mean number of free protons."""
    k = np.arange(0, min(protons, n_traps) + 1)
    weight = (log_choose(n_traps, k) + log_choose(n_ordinary, protons - k)
              + k * (np.log(6) + binding / (k_eV * temperature)))
    log_z = logsumexp(weight)
    return log_z, protons - np.sum(k * np.exp(weight - log_z))


n_protons, step = round(proton_content * cells), 60
z_low, free_low = count_states(n_protons - step)
z_mid, free_mid = count_states(n_protons)
z_high, free_high = count_states(n_protons + step)
counted_slope = (free_high - free_low) / (2 * step)
thermo_factor = -n_protons * (z_high - 2 * z_mid + z_low) / step ** 2
# The dilute law neglects filling of ordinary sites, a few parts in 1000.
assert abs(free_mid / cells / c_f - 1) < 5e-3
assert abs(counted_slope / slope - 1) < 5e-3
assert abs(thermo_factor / ratio - 1) < 1e-2


def relaxation_diffusivity(exchange, labelled):
    """Simulate decay of a cosine profile; unit length, D_f = 1.

    labelled=True follows marked protons while the total stays uniform.
    """
    n = 20
    h = 1 / n
    mode = np.cos(np.pi * (np.arange(n) + 0.5) * h)
    if labelled:
        free = c_f * (0.5 + 0.01 * mode)
        trapped = c_t * (0.5 + 0.01 * mode)
    else:
        free = c_f * (1 + 0.01 * mode)
        trapped = trap_content * K * free / (1 + K * free)

    def rates(_, y):
        a, b = y[:n], y[n:]
        vacant = trap_content - (c_t if labelled else b)
        capture = exchange * (K * a * vacant - b)
        diffusion = np.diff(np.pad(a, 1, mode="edge"), 2) / h ** 2
        return np.concatenate([diffusion - capture, capture])

    times = [0.1, 0.3]
    run = solve_ivp(rates, (0, 0.3), np.concatenate([free, trapped]),
                    method="Radau", t_eval=times, rtol=1e-7, atol=1e-11)
    assert run.success
    amplitude = mode @ (run.y[:n] + run.y[n:])
    q2 = (2 - 2 * np.cos(np.pi * h)) / h ** 2
    return np.log(amplitude[0] / amplitude[1]) / (times[1] - times[0]) / q2


# Test: dynamics with explicit trapping and release.
sim_chem = relaxation_diffusivity(1e4, False)
sim_label = relaxation_diffusivity(1e4, True)
sim_slow = relaxation_diffusivity(1.0, False)
assert abs(sim_chem / slope - 1) < 3e-3
assert abs(sim_label / f - 1) < 3e-3
assert abs(sim_slow / slope - 1) > 0.1     # slow exchange breaks the law

# Neglected internal field: zero total current of protons and holes.
# Holes are taken as ideal: sites of equal energy, no interaction with
# protons. In a real ferrate, band width or such an interaction can change
# the correction several-fold or reverse its sign.
cell_density = 1 / cell_edge ** 3
hole_sites = 1 - trap_content
chi = 1 / hole_content + 1 / (hole_sites - hole_content)
thermal_volt = k_eV * temperature
hole_mobility_term = (hole_conductivity * thermal_volt
                      / (const.e * cell_density))
proton_conductivity = (const.e * c_f * cell_density * D_free
                       / thermal_volt)


def coupled_diffusivity(hole_term):
    """Unknowns: proton flux and reduced field, for unit gradient of c.

    Fluxes are in units of D_free.
    """
    m = hole_term / D_free
    flux, _ = np.linalg.solve([[1, -c_f], [1, m]], [-slope, -m * chi])
    return -flux * D_free


t_hole = hole_conductivity / (hole_conductivity + proton_conductivity)
D_field = t_hole * D_free * (slope + c_f * chi)
assert abs(coupled_diffusivity(hole_mobility_term) / D_field - 1) < 1e-9
weak = 1e-5 * hole_mobility_term           # a case where holes are poor
t_weak = weak / (weak + c_f * D_free)
assert abs(coupled_diffusivity(weak)
           / (t_weak * D_free * (slope + c_f * chi)) - 1) < 1e-9

# Other neglected effects for the example's numbers.
release_rate = 4 * np.pi * D_free / (cell_edge ** 2 * K)
time_chem = 4 * layer ** 2 / (np.pi ** 2 * D_chem)
time_fraction = 4 * layer ** 2 / (np.pi ** 2 * D_fraction)
paired = 1 - (1 - trap_content) ** 6
deep = trapping_constant(binding + 0.10, temperature)
mixed = [(trap_content * (1 - paired), K), (trap_content * paired, deep)]
D_mixed = D_free * numerical_slope(proton_content, mixed)
ratio_mixed = numerical_ratio(proton_content, mixed)
second_proton = 5 * c_f / ordinary_sites

print("INPUTS (round, rough values)")
print(f"temperature                 {temperature:.0f} K")
print(f"thermal energy kT           {thermal_volt:.5f} eV")
print(f"trap content N              {trap_content:.3f} per f.u.")
print(f"proton content c            {proton_content:.3f} per f.u.")
print(f"binding energy              {binding:.2f} eV")
print(f"free-proton diffusivity     {D_free:.2e} cm2/s")
print(f"cell edge                   {cell_edge * 1e7:.2f} nm")
print(f"hole content p              {hole_content:.2f} per f.u.")
print(f"hole conductivity           {hole_conductivity:.1f} S/cm")
print("RESULTS")
print(f"ordinary oxygen sites s     {ordinary_sites:.2f} per f.u.")
print(f"trapping constant K         {K:.1f} (f.u. per proton)")
print(f"product A = N K             {trap_content * K:.3f}")
print(f"free protons c_f            {c_f:.5f} per f.u.")
print(f"trapped protons c_t         {c_t:.5f} per f.u.")
print(f"trap occupancy theta        {theta:.4f}")
print(f"free fraction f             {f:.4f}")
print(f"slope dc_f/dc               {slope:.4f}")
print(f"D_chem                      {D_chem:.3e} cm2/s")
print(f"D_chem, converted           {D_chem * 1e-4:.3e} m2/s")
print(f"f D_f                       {D_fraction:.3e} cm2/s")
print(f"ratio D_chem/(f D_f)        {ratio:.4f}")
print(f"largest ratio               {best_ratio:.4f}")
print(f"  at proton content         {best_content:.5f} per f.u.")
print(f"layer thickness             {layer * 1e4:.0f} um")
print(f"layer time with D_chem      {time_chem:.0f} s")
print(f"layer time with f D_f       {time_fraction:.0f} s")
print("TABLE c (per f.u.), theta, f, D_chem/D_f, ratio")
for c in (0.001, 0.01, 0.02, 0.03, 0.05, 0.10):
    x = free_content(c, traps)
    print(f"  {c:.3f}  {K * x / (1 + K * x):.4f}  {x / c:.4f}"
          f"  {slope_formula(x, trap_content, K):.4f}"
          f"  {ratio_formula(x, trap_content, K):.4f}")
print("TESTS (diffusivities in units of D_f)")
print(f"simulated, fast exchange    {sim_chem:.4f}")
print(f"simulated, labelled protons {sim_label:.4f}")
print(f"simulated, slow exchange    {sim_slow:.4f}")
print(f"state count: slope          {counted_slope:.4f}")
print(f"state count: thermo factor  {thermo_factor:.4f}")
print(f"smallest ratio of 200 cases {smallest_ratio:.5f}")
print("NEGLECTED EFFECTS")
print(f"proton conductivity         {proton_conductivity:.2e} S/cm")
print(f"field term c_f chi          {c_f * chi:.4f}")
print(f"D_chem with field, ideal holes {D_field:.3e} cm2/s")
print(f"site filling, slope change  "
      f"{100 * (counted_slope / slope - 1):.2f} %")
print(f"release time if capture radius is one cell edge {1e6 / release_rate:.2f} us")
print(f"dopants with dopant neighbour {100 * paired:.1f} %")
print(f"if those bind 0.10 eV deeper: D_chem {D_mixed:.3e} cm2/s,"
      f" ratio {ratio_mixed:.3f}")
print(f"trapped protons sharing a trap {100 * second_proton:.1f} %")
for energy, T in ((0.20, 573.0), (0.30, 573.0), (0.25, 473.0),
                  (0.25, 773.0)):
    K_var = trapping_constant(energy, T)
    x = free_content(proton_content, [(trap_content, K_var)])
    print(f"  {energy:.2f} eV, {T:.0f} K: f {x / proton_content:.4f},"
          f" ratio {ratio_formula(x, trap_content, K_var):.3f}")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS (round, rough values)
temperature                 573 K
thermal energy kT           0.04938 eV
trap content N              0.030 per f.u.
proton content c            0.030 per f.u.
binding energy              0.25 eV
free-proton diffusivity     1.00e-07 cm2/s
cell edge                   0.40 nm
hole content p              0.30 per f.u.
hole conductivity           1.0 S/cm
RESULTS
ordinary oxygen sites s     2.82 per f.u.
trapping constant K         336.3 (f.u. per proton)
product A = N K             10.090
free protons c_f            0.00807 per f.u.
trapped protons c_t         0.02193 per f.u.
trap occupancy theta        0.7309
free fraction f             0.2691
slope dc_f/dc               0.5777
D_chem                      5.777e-08 cm2/s
D_chem, converted           5.777e-12 m2/s
f D_f                       2.691e-08 cm2/s
ratio D_chem/(f D_f)        2.1466
largest ratio               2.1651
  at proton content         0.03297 per f.u.
layer thickness             100 um
layer time with D_chem      701 s
layer time with f D_f       1506 s
TABLE c (per f.u.), theta, f, D_chem/D_f, ratio
  0.001  0.0302  0.0927  0.0953  1.0282
  0.010  0.2924  0.1229  0.1652  1.3449
  0.020  0.5470  0.1795  0.3257  1.8142
  0.030  0.7309  0.2691  0.5777  2.1466
  0.050  0.8872  0.4677  0.8862  1.8949
  0.100  0.9599  0.7120  0.9840  1.3820
TESTS (diffusivities in units of D_f)
simulated, fast exchange    0.5777
simulated, labelled protons 0.2691
simulated, slow exchange    0.3272
state count: slope          0.5769
state count: thermo factor  2.1525
smallest ratio of 200 cases 1.00477
NEGLECTED EFFECTS
proton conductivity         4.09e-05 S/cm
field term c_f chi          0.0390
D_chem with field, ideal holes 6.167e-08 cm2/s
site filling, slope change  -0.14 %
release time if capture radius is one cell edge 0.43 us
dopants with dopant neighbour 16.7 %
if those bind 0.10 eV deeper: D_chem 5.808e-08 cm2/s, ratio 2.352
trapped protons sharing a trap 1.4 %
  0.20 eV, 573 K: f 0.4034, ratio 1.553
  0.30 eV, 573 K: f 0.1726, ratio 3.171
  0.25 eV, 473 K: f 0.1681, ratio 3.247
  0.25 eV, 773 K: f 0.4496, ratio 1.435
ALL CHECKS PASSED
```
